# Subthreshold swing with a gate insulator of negative capacitance: a program that tests the result

```python
# Result under test: the subthreshold swing of a transistor whose gate
# insulator (capacitance C_ins) is in series with the semiconductor (C_s) is
#     S = ln(10) (kT/q) (1 + C_s/C_ins),
# which is half the thermal value when C_ins = -2 C_s.
# Symbols: psi surface potential, Q gate charge per area, V gate voltage from
# flat band, E = a P + b P^3 field in the ferroelectric (a < 0), P set to Q
# (the part of Q that is linear in E, eps0 E or more, is neglected).
# SI units inside; engineering units in the printed lines.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar, brentq

q, k_B, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e = const.hbar, const.m_e
nm = 1e-9
to_uF = 100.0      # F/m2 to uF/cm2
to_uC = 100.0      # C/m2 to uC/cm2
to_MV = 1e-8       # V/m to MV/cm

# ---------- rough typical inputs ----------
T = 300.0
vt = k_B * T / q
body, buried, inter = 6 * nm, 10 * nm, 1 * nm
eps_si, eps_ox = 11.7, 3.9
P_r, E_c = 0.10, 1.5e8
barrier0 = 0.56            # source Fermi level to band edge at psi = 0, V
mass_dos, mass_tunnel = 1.08, 0.19
gate_length = 50 * nm
eps_lateral = 30.0         # in-plane permittivity of the ferroelectric
psi_op = 0.25

# ---------- derived device ----------
C_s = 1 / (body / (eps0 * eps_si) + buried / (eps0 * eps_ox))
C_ox = eps0 * eps_ox / inter
a = -1.5 * np.sqrt(3) * E_c / P_r
b = -a / P_r**2
film = (1 / (2 * C_s) + 1 / C_ox) / abs(a)
C_fe = 1 / (a * film)
C_ins = 1 / (1 / C_fe + 1 / C_ox)
S_thermal = np.log(10) * vt


def swing(inverse_C_ins, C_semi=C_s, temperature=T):
    return np.log(10) * k_B * temperature / q * (1 + C_semi * inverse_C_ins)


S_ideal = swing(1 / C_ins)

# Landau coefficients reproduce the coercive field on a sampled curve
P_grid = np.linspace(0, P_r, 20001)
assert abs(-np.min(a * P_grid + b * P_grid**3) / E_c - 1) < 1e-6


# ---------- swing from energy minimum and barrier current ----------
def stable_charge(V):
    def energy(x):                       # x is the charge in uC/cm2
        Q = x / to_uC
        return (film * (a * Q**2 / 2 + b * Q**4 / 4) + Q**2 / (2 * C_ox)
                + Q**2 / (2 * C_s) - Q * V) * 1e4
    res = minimize_scalar(energy, bounds=(-1, 1), method="bounded",
                          options={"xatol": 1e-10})
    return res.x / to_uC


def barrier_current(psi, drain=0.5):
    top = (barrier0 - psi) / vt

    def flux(x):
        source = 1 / (1 + np.exp(x + top))
        sink = 1 / (1 + np.exp(x + top + drain / vt))
        return np.sqrt(x) * (source - sink)
    return quad(flux, 0, 60, epsabs=0, epsrel=1e-9, limit=200)[0]


V_op = psi_op * (1 + C_s / C_ins)
V_pair = np.array([V_op - 0.01, V_op + 0.01])
psi_pair = np.array([stable_charge(V) / C_s for V in V_pair])
I_pair = np.array([barrier_current(p) for p in psi_pair])
S_numeric = np.diff(V_pair)[0] / np.diff(np.log10(I_pair))[0]
gain = np.diff(psi_pair)[0] / np.diff(V_pair)[0]
# the allowance covers the cubic term of the film and Fermi statistics
assert abs(S_numeric / S_ideal - 1) < 3e-3
assert abs(gain - 2) < 5e-3


# ---------- stability by time integration, C_s = 1, V = 1 ----------
def relaxed(ratio):
    sol = solve_ivp(lambda t, y: 1 - y * (1 + 1 / ratio), (0, 30), [0.0],
                    rtol=1e-8, atol=1e-10)
    return sol.y[0, -1]


settled, runaway = relaxed(-2.0), relaxed(-0.5)
assert abs(settled - 2) < 1e-4
assert runaway > 1e6

# ---------- mobile charge ends the steep range ----------
N_c = 2 * (mass_dos * m_e * k_B * T / (2 * np.pi * hbar**2))**1.5


def sheet_density(psi):
    return N_c * body * np.exp((psi - barrier0) / vt)


def gate_voltage(psi):
    Q = C_s * psi + q * sheet_density(psi)
    return psi + Q / C_ox + film * (a * Q + b * Q**3)


fold = minimize_scalar(lambda p: -gate_voltage(p), bounds=(0.2, 0.5),
                       method="bounded", options={"xatol": 1e-10})
psi_end, V_end = fold.x, -fold.fun
n_end_formula = C_s * vt / q
assert abs(sheet_density(psi_end) / n_end_formula - 1) < 0.01
psi_before = psi_end - S_thermal          # one decade of density before the end
h = 1e-5
S_before = (gate_voltage(psi_before + h) - gate_voltage(psi_before - h)) / (
    np.log10(sheet_density(psi_before + h) / sheet_density(psi_before - h)))
C_mobile = q * sheet_density(psi_before) / vt
assert abs(S_before / (S_ideal * (1 - C_mobile / C_s)) - 1) < 0.01
decades = np.log10(sheet_density(psi_end) / sheet_density(0.0))


def psi_for_mobile(charge):
    return barrier0 + vt * np.log(charge / (q * N_c * body))


psi_jump = brentq(lambda p: gate_voltage(p) - V_end,
                  psi_for_mobile(0.5 * P_r), psi_for_mobile(1.2 * P_r))
Q_jump = C_s * psi_jump + q * sheet_density(psi_jump)

# ---------- electrons spread through the depth of the body ----------
body_share = C_s * body / (eps0 * eps_si)


def depth_weight(psi, power=0):
    return quad(lambda x: x**power * np.exp(psi * (1 - body_share * x) / vt),
                0, 1, epsabs=0, epsrel=1e-11)[0]


mean_depth = depth_weight(psi_op, 1) / depth_weight(psi_op)
log_slope = np.log(depth_weight(psi_op + 1e-4)
                   / depth_weight(psi_op - 1e-4)) / 2e-4
assert abs(log_slope * vt / (1 - body_share * mean_depth) - 1) < 1e-5
S_depth = np.log(10) / log_slope * (1 + C_s / C_ins)


# ---------- lateral polarization waves (domains) ----------
def admittance(layers, k):
    """layers: (thickness, eps_z, eps_x), from the free face to ground."""
    total = None
    for d, ez, ex in reversed(layers):
        y = eps0 * np.sqrt(ez * ex) * k
        th = np.tanh(k * np.sqrt(ex / ez) * d)
        total = y / th if total is None else y * (total + y * th) / (
            y + total * th)
    return total


def admittance_elements(layers, k, cells=600):
    """Same quantity from finite elements: unit charge on the free face."""
    size = cells * len(layers)
    diag, off = np.zeros(size + 1), np.zeros(size)
    for i, (d, ez, ex) in enumerate(layers):
        step = d / cells
        for j in range(i * cells, (i + 1) * cells):
            local = eps0 * (ez / step + ex * k**2 * step / 2)
            diag[j] += local
            diag[j + 1] += local
            off[j] = -eps0 * ez / step
    bands = np.zeros((3, size))           # the grounded node is dropped
    bands[0, 1:] = off[:size - 1]
    bands[1] = diag[:size]
    bands[2, :-1] = off[:size - 1]
    rhs = np.zeros(size)
    rhs[0] = 1.0
    return 1 / solve_banded((1, 1), bands, rhs)[0]


semi_layers = [(body, eps_si, eps_si), (buried, eps_ox, eps_ox)]
below = [(inter, eps_ox, eps_ox)] + semi_layers
above = [(film, 1.0, eps_lateral)]
assert abs(admittance_elements(semi_layers, 0.0) / C_s - 1) < 1e-6


def field_cost(k):                        # relative to |a|
    return 1 / (film * abs(a) * (admittance(above, k) + admittance(below, k)))


k_grid = np.logspace(6, 10, 4001)
need = np.array([(1 - field_cost(k)) / k**2 for k in k_grid])
k_worst = k_grid[np.argmax(need)]
stiffness_length = np.sqrt(np.max(need))
uniform_cost = field_cost(1e3)
for part in (above, below):
    ratio = admittance_elements(part, k_worst) / admittance(part, k_worst)
    assert abs(ratio - 1) < 2e-3
assert uniform_cost > 1                   # uniform displacement is stable
assert stiffness_length > 1 * nm          # walls of 1 nm are too soft

# ---------- other neglected effects ----------
T_hot = 273.15 + 85
S_hot = swing(1 / C_ins, temperature=T_hot)
trap_density = 1e11 * 1e4 / q             # per m2 and joule
C_trap = q**2 * trap_density
S_trap = swing(1 / C_ins, C_semi=C_s + C_trap)
S_stronger = swing(1.1 * a * film + 1 / C_ox)
S_thin = swing(a * 10 * nm + 1 / C_ox)
S_oxide_only = swing(1 / C_ox)
barrier_op = barrier0 - psi_op
kappa = np.sqrt(2 * mass_tunnel * m_e * q * barrier_op) / hbar
log_tunnel = -2 * kappa * gate_length / np.log(10)
log_thermal = -barrier_op / S_thermal
assert log_tunnel < log_thermal
Q_op = C_s * psi_op
E_film = a * Q_op + b * Q_op**3
T_exact30 = 0.030 / (np.log(10) * k_B / q * (1 + C_s / C_ins))


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", T, "K", ".0f")
show("thermal voltage kT/q", vt * 1e3, "mV")
show("thermal swing", S_thermal * 1e3, "mV/decade", ".2f")
show("ideal swing, C_ins = -2 C_s", S_ideal * 1e3, "mV/decade", ".2f")
show("swing from energy and current", S_numeric * 1e3, "mV/decade", ".2f")
show("temperature for exactly 30 mV/decade", T_exact30, "K", ".1f")
show("numerical gain dpsi/dV", gain, "")
show("settled charge, ratio -2 (C_s V)", settled, "")
show("charge at end of run, ratio -1/2 (C_s V)", runaway, "", ".1e")
show("silicon body", body / nm, "nm", ".0f")
show("buried oxide", buried / nm, "nm", ".0f")
show("oxide interlayer", inter / nm, "nm", ".0f")
show("relative permittivity, silicon", eps_si, "", ".1f")
show("relative permittivity, oxide", eps_ox, "", ".1f")
show("remanent polarization", P_r * to_uC, "uC/cm2", ".0f")
show("coercive field", E_c * to_MV, "MV/cm", ".1f")
show("Landau coefficient a", a, "m/F", ".3e")
show("C_s", C_s * to_uF, "uF/cm2", ".4f")
show("C_ox of interlayer", C_ox * to_uF, "uF/cm2", ".3f")
show("C_fe of film", C_fe * to_uF, "uF/cm2", ".4f")
show("C_ins in total", C_ins * to_uF, "uF/cm2", ".4f")
show("required film thickness", film / nm, "nm", ".1f")
show("swing, 10 nm film", S_thin * 1e3, "mV/decade", ".1f")
show("swing, interlayer only", S_oxide_only * 1e3, "mV/decade", ".1f")
show("operating surface potential", psi_op, "V", ".2f")
show("operating gate voltage", V_op, "V")
show("insulator voltage", V_op - psi_op, "V")
show("operating charge", Q_op * to_uC, "uC/cm2", ".4f")
show("field in film", E_film * to_MV, "MV/cm", ".4f")
show("field in interlayer", Q_op / (eps0 * eps_ox) * to_MV, "MV/cm")
show("barrier at psi = 0", barrier0, "eV", ".2f")
show("electron density at end", n_end_formula * 1e-4, "cm^-2", ".2e")
show("same from voltage curve", sheet_density(psi_end) * 1e-4, "cm^-2", ".2e")
show("surface potential at end", psi_end, "V")
show("gate voltage at end", V_end, "V")
show("source-density decades from V = 0 to end", decades, "", ".2f")
show("mean source-density swing over them", V_end / decades * 1e3, "mV/decade", ".1f")
show("source-density swing one decade before end", S_before * 1e3, "mV/decade", ".1f")
show("model charge after jump", Q_jump * to_uC, "uC/cm2", ".1f")
show("interlayer field after jump", Q_jump / (eps0 * eps_ox) * to_MV,
     "MV/cm", ".0f")
show("classical mean electron depth / body", mean_depth, "")
show("swing with classical electron depth", S_depth * 1e3, "mV/decade", ".1f")
show("swing with 1e11 traps/(cm2 eV)", S_trap * 1e3, "mV/decade", ".1f")
show("swing at 85 C, same capacitances", S_hot * 1e3, "mV/decade", ".1f")
show("swing if |a| is 10% larger", S_stronger * 1e3, "mV/decade", ".1f")
show("gate length", gate_length / nm, "nm", ".0f")
show("log10 tunnelling factor", log_tunnel, "", ".1f")
show("log10 thermal factor", log_thermal, "", ".1f")
show("in-plane permittivity of film", eps_lateral, "", ".0f")
show("uniform field cost / |a|", uniform_cost, "", ".2f")
show("stiffness length needed against depth-uniform waves", stiffness_length / nm, "nm", ".1f")
show("period of critical depth-uniform wave", 2 * np.pi / k_worst / nm, "nm", ".0f")
print("finished without a failed check")
```

It prints:

```
temperature: 300 K
thermal voltage kT/q: 25.852 mV
thermal swing: 59.53 mV/decade
ideal swing, C_ins = -2 C_s: 29.76 mV/decade
swing from energy and current: 29.77 mV/decade
temperature for exactly 30 mV/decade: 302.4 K
numerical gain dpsi/dV: 2.000
settled charge, ratio -2 (C_s V): 2.000
charge at end of run, ratio -1/2 (C_s V): 1.1e+13
silicon body: 6 nm
buried oxide: 10 nm
oxide interlayer: 1 nm
relative permittivity, silicon: 11.7
relative permittivity, oxide: 3.9
remanent polarization: 10 uC/cm2
coercive field: 1.5 MV/cm
Landau coefficient a: -3.897e+09 m/F
C_s: 0.2878 uF/cm2
C_ox of interlayer: 3.453 uF/cm2
C_fe of film: -0.4933 uF/cm2
C_ins in total: -0.5755 uF/cm2
required film thickness: 52.0 nm
swing, 10 nm film: 57.8 mV/decade
swing, interlayer only: 64.5 mV/decade
operating surface potential: 0.25 V
operating gate voltage: 0.125 V
insulator voltage: -0.125 V
operating charge: 0.0719 uC/cm2
field in film: -0.0280 MV/cm
field in interlayer: 0.208 MV/cm
barrier at psi = 0: 0.56 eV
electron density at end: 4.64e+10 cm^-2
same from voltage curve: 4.65e+10 cm^-2
surface potential at end: 0.408 V
gate voltage at end: 0.191 V
source-density decades from V = 0 to end: 6.85
mean source-density swing over them: 27.9 mV/decade
source-density swing one decade before end: 26.8 mV/decade
model charge after jump: 9.1 uC/cm2
interlayer field after jump: 26 MV/cm
classical mean electron depth / body: 0.371
swing with classical electron depth: 31.7 mV/decade
swing with 1e11 traps/(cm2 eV): 28.1 mV/decade
swing at 85 C, same capacitances: 35.5 mV/decade
swing if |a| is 10% larger: 26.3 mV/decade
gate length: 50 nm
log10 tunnelling factor: -54.0
log10 thermal factor: -5.2
in-plane permittivity of film: 30
uniform field cost / |a|: 1.75
stiffness length needed against depth-uniform waves: 9.6 nm
period of critical depth-uniform wave: 113 nm
finished without a failed check
```
